# Exponential decay of potential ripples from a modulated Si/SiO2 interface dipole: test program

```python
"""
Result under test: a dipole layer at a Si/SiO2 interface whose moment per area
is P0 + P1*cos(q*x), q = 2*pi/L, gives a potential ripple that decays as
exp(-q*|z|) on both sides, while the mean P0 gives a constant step.
Thin-layer amplitudes: oxide  A = D1*eps_s/(eps_s+eps_ox),
                       silicon -B, B = D1*eps_ox/(eps_s+eps_ox),
with D1 = P1/(eps0*eps_ox) the modulation of the potential jump.
z > 0 is oxide, z < 0 is silicon. The layer is made of two opposite charge
sheets, negative at z = 0 and positive at z = d, both bordering oxide.
Units inside: nm, V, eV, elementary charges. The reference is a 2D
finite-difference Poisson solution that assumes no form of the decay.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9            # V nm
KT = const.k * 300.0 / const.e                           # eV
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2

# Example inputs (rough typical values)
eps_s, eps_ox = 11.7, 3.9
period, d = 6.0, 0.2                 # nm
sigma0, sigma1 = 0.2, 0.1            # e/nm^2, mean and modulation
t_ox = 4.0                           # nm
doping = 1e-4                        # nm^-3, equals 1e17 cm^-3
n_inv = 0.1                          # nm^-2, equals 1e13 cm^-2
mass_t, valleys = 0.19, 2            # Si(100) lowest subband
a_si = 0.543                         # nm, lattice constant
suboxide = 0.5                       # nm, graded layer

q = 2 * np.pi / period
P1 = sigma1 * d
D1 = E_OVER_EPS0 * P1 / eps_ox
step0 = E_OVER_EPS0 * sigma0 * d / eps_ox
A = D1 * eps_s / (eps_s + eps_ox)
B = D1 * eps_ox / (eps_s + eps_ox)

DZ, NX, DEPTH = 0.05, 48, 10.0


def abrupt(z):
    return np.where(z < 0, eps_s, eps_ox)


def graded(z):
    return np.interp(z, [0.0, suboxide], [eps_s, eps_ox])


def lateral_grid(length):
    return (np.arange(NX) + 0.5) * length / NX


def solve_poisson(sigma_x, separation, length=period, eps=abrupt,
                  gate=None, inv_debye_sq=0.0, sheet_s=0.0):
    """Potential on (z, x): grounded deep in Si; top is field-free or a gate."""
    top = DEPTH if gate is None else gate
    count = int(round((top + DEPTH) / DZ))
    z = -DEPTH + DZ * np.arange(1, count + 1)
    if gate is not None:
        z = z[:-1]
    low, high = eps(z - DZ / 2), eps(z + DZ / 2)
    node_eps = (low + high) / 2
    flux_high = np.array(high, dtype=float)
    if gate is None:
        flux_high[-1] = 0.0
    k0, kd = np.argmin(abs(z)), np.argmin(abs(z - separation))
    weight = np.where(z < -DZ / 4, 1.0, 0.0)
    weight[k0] = 0.5
    main = (low + flux_high) / DZ**2 + eps_s * inv_debye_sq * weight
    main[k0] += (eps_s + eps_ox) * sheet_s / DZ
    off = -high[:-1] / DZ**2
    vertical = diags([off, main, off], [-1, 0, 1])
    h = length / NX
    lateral = diags([-1.0, -1.0, 2.0, -1.0, -1.0],
                    [-(NX - 1), -1, 0, 1, NX - 1], shape=(NX, NX)) / h**2
    matrix = kron(vertical, identity(NX)) + kron(diags(node_eps), lateral)
    source = np.zeros((len(z), NX))
    source[kd] += E_OVER_EPS0 * sigma_x / DZ
    source[k0] -= E_OVER_EPS0 * sigma_x / DZ
    phi = spsolve(matrix.tocsc(), source.ravel()).reshape(len(z), NX)
    return z, phi


def row(z, phi, height):
    return phi[np.argmin(abs(z - height))]


def ripple(z, phi, height, length=period):
    """Amplitude of the fundamental cos(2 pi x/length) at a given height."""
    wave = np.cos(2 * np.pi * lateral_grid(length) / length)
    return 2 * np.mean(row(z, phi, height) * wave)


def close(value, reference, tol):
    return abs(value - reference) <= tol * abs(reference)


def finite_layer(height, k=q):
    """Ripple amplitude for sheets a finite distance d apart."""
    if height >= d:
        r = (eps_ox - eps_s) / (eps_ox + eps_s)
        bracket = np.exp(k * d) + r * np.exp(-k * d) - 1 - r
        return (E_OVER_EPS0 * sigma1 / (2 * eps_ox * k)
                * bracket * np.exp(-k * height))
    return (-E_OVER_EPS0 * sigma1 * (1 - np.exp(-k * d))
            / (k * (eps_s + eps_ox)) * np.exp(k * height))


# Sum over point dipoles in a uniform medium; a ring average of cos is J0.
for height in (0.5, 1.0, 2.0):
    integral = quad(lambda rho: rho * j0(q * rho) * height
                    / (rho**2 + height**2)**1.5, 0, 400, limit=2000)[0]
    direct = E_OVER_EPS0 * P1 / (2 * eps_ox) * integral
    formula = E_OVER_EPS0 * P1 / (2 * eps_ox) * np.exp(-q * height)
    assert close(direct, formula, 1e-3)

# Full example. Tolerances of 1 percent cover the second-order grid error.
x = lateral_grid(period)
cosine = np.cos(q * x)
z_main, phi_main = solve_poisson(sigma0 + sigma1 * cosine, d)
for height in (0.5, 1.0, 3.0, 5.0, -0.5, -1.0, -3.0):
    assert close(ripple(z_main, phi_main, height), finite_layer(height), 0.01)
rate_main = np.log(ripple(z_main, phi_main, 1.0)
                   / ripple(z_main, phi_main, 4.0)) / 3
assert close(rate_main, q, 0.003)
step_numeric = (row(z_main, phi_main, 5.0).mean()
                - row(z_main, phi_main, -5.0).mean())
assert close(step_numeric, step0, 1e-3)
assert close(row(z_main, phi_main, 1.0).mean(),
             row(z_main, phi_main, 8.0).mean(), 1e-3)

# Other periods: rate and prefactor.
other_periods = {}
for length in (3.0, 12.0):
    k = 2 * np.pi / length
    zz, pp = solve_poisson(sigma1 * np.cos(k * lateral_grid(length)), d, length)
    rate = np.log(ripple(zz, pp, 1.0, length) / ripple(zz, pp, 4.0, length)) / 3
    assert close(rate, k, 0.005)
    assert close(ripple(zz, pp, 2.0, length), finite_layer(2.0, k), 0.01)
    other_periods[length] = ripple(zz, pp, 2.0, length)

# Stripes: square pattern turns into a sine of 4/pi times the amplitude.
zz, pp = solve_poisson(sigma1 * np.sign(cosine), d)


def distortion(height):
    amp = ripple(zz, pp, height)
    return np.max(abs(row(zz, pp, height) - amp * cosine)) / amp


stripe_gain = ripple(zz, pp, 3.0) / ripple(z_main, phi_main, 3.0)
assert close(stripe_gain, 4 / np.pi, 0.005)
dist_near, dist_far = distortion(0.3), distortion(3.0)
assert dist_near > 0.1 and dist_far < 0.005
third = np.cos(3 * q * x)
third_rate = np.log(np.mean(row(zz, pp, 0.5) * third)
                    / np.mean(row(zz, pp, 1.5) * third))
assert close(third_rate, 3 * q, 0.02)


def thin_limit(heights, **options):
    """Extrapolate the numerical ripple to zero sheet separation at fixed P1."""
    results = []
    for sep in (DZ, 2 * DZ):
        zs, ps = solve_poisson(P1 / sep * cosine, sep, **options)
        results.append(np.array([ripple(zs, ps, h) for h in heights]))
    return 2 * results[0] - results[1]


# Thin-layer amplitudes themselves.
num = thin_limit([1.0, -1.0])
assert close(num[0], A * np.exp(-q), 0.01)
assert close(num[1], -B * np.exp(-q), 0.01)

# Gate electrode.
coth = 1 / np.tanh(q * t_ox)
A_gate = D1 * eps_s / (eps_s + eps_ox * coth)


def gated(height):
    return A_gate * np.sinh(q * (t_ox - height)) / np.sinh(q * t_ox)


num = thin_limit([1.0, 2.0, 3.0, -1.0], gate=t_ox)
for value, height in zip(num[:3], (1.0, 2.0, 3.0)):
    assert close(value, gated(height), 0.01)
assert close(num[3], -(D1 - A_gate) * np.exp(-q), 0.01)


# Bulk carriers in silicon; tested at a short length where they matter.
def bulk_screened(debye_length):
    kappa = np.sqrt(q**2 + 1 / debye_length**2)
    b = D1 * eps_ox * q / (eps_ox * q + eps_s * kappa)
    return kappa, D1 - b, b


kappa, a_scr, b_scr = bulk_screened(1.0)
num = thin_limit([1.0, -1.0, -2.0], inv_debye_sq=1.0)
assert close(num[0], a_scr * np.exp(-q), 0.01)
assert close(num[1], -b_scr * np.exp(-kappa), 0.01)
assert close(np.log(num[1] / num[2]), kappa, 0.01)
debye = np.sqrt(eps_s * KT / (E_OVER_EPS0 * doping))
kappa_real, A_bulk, B_bulk = bulk_screened(debye)

# Inversion sheet, including its thermal degeneracy factor.
dos = valleys * mass_t / (2 * np.pi * H2M)               # 1/(eV nm^2)
thermal = 1 - np.exp(-n_inv / (dos * KT))
mu = KT * np.log(np.expm1(n_inv / (dos * KT)))


def density(level):
    return quad(lambda en: dos / (np.exp((en - level) / KT) + 1), 0, 1.5)[0]


slope = (density(mu + 1e-3) - density(mu - 1e-3)) / 2e-3
assert close(slope, dos * thermal, 0.002)
s_inv = E_OVER_EPS0 * dos * thermal / (eps_s + eps_ox)
B_inv = B / (1 + s_inv / q)
A_inv = D1 - B_inv
num = thin_limit([1.0, -1.0], sheet_s=s_inv)
assert close(num[0], A_inv * np.exp(-q), 0.01)
assert close(num[1], -B_inv * np.exp(-q), 0.01)
two_kf = 2 * np.sqrt(2 * np.pi * n_inv / valleys)

# Graded suboxide: same rate outside it, different amplitude.
zz, pp = solve_poisson(sigma1 * cosine, d, eps=graded)
rate_graded = np.log(ripple(zz, pp, 1.0) / ripple(zz, pp, 4.0)) / 3
assert close(rate_graded, q, 0.003)
graded_ratio = ripple(zz, pp, 2.0) / ripple(z_main, phi_main, 2.0)

# Lateral motion of a silicon electron in the ripple at the interface.
kinetic = H2M * q**2 / mass_t
waves = np.arange(-8, 9)
hamiltonian = (np.diag(kinetic * waves**2.0)
               + B / 2 * (np.eye(17, k=1) + np.eye(17, k=-1)))
ground = np.linalg.eigvalsh(hamiltonian)[0]
second_order = -B**2 / (2 * kinetic)
assert close(ground, second_order, 0.01)

sites = 2 / a_si**2
spacing = a_si / np.sqrt(2)
print(f"Permittivities Si, SiO2: {eps_s}, {eps_ox}")
print(f"Period L: {period:.1f} nm; sheet separation d: {d:.1f} nm")
print(f"Sheet density mean, modulation: {sigma0*1e14:.1e}, {sigma1*1e14:.1e} cm^-2")
print(f"Modulation of sheet charge: {sigma1*const.e*1e20:.2f} uC/cm2")
print(f"Dipole modulation P1: {P1:.3f} e/nm = {P1*const.e*1e9:.2e} C/m")
print(f"e/eps0: {E_OVER_EPS0:.3f} V nm")
print(f"q: {q:.4f} 1/nm; decay length L/(2 pi): {1/q:.3f} nm")
print(f"Distance for a factor 10: {np.log(10)/q:.2f} nm")
print(f"Mean step formula, numerical: {step0*1e3:.1f}, {step_numeric*1e3:.1f} mV")
print(f"Jump modulation D1: {D1*1e3:.1f} mV")
print(f"Thin-layer amplitudes A (oxide), B (Si): {A*1e3:.1f}, {B*1e3:.1f} mV")
print(f"Numerical decay rate in oxide: {rate_main:.4f} 1/nm")
print("Signed ripple in mV: z (nm), thin layer, finite d, numerical")
for height in (0.5, 1.0, 2.0, 3.0, 5.0, -0.5, -1.0, -2.0, -3.0):
    thin = (A if height > 0 else -B) * np.exp(-q * abs(height))
    print(f"  {height:5.1f} {thin*1e3:9.3f} {finite_layer(height)*1e3:9.3f}"
          f" {ripple(z_main, phi_main, height)*1e3:9.3f}")
for length, value in other_periods.items():
    print(f"Numerical ripple at z = 2 nm for L = {length:.0f} nm: {value*1e3:.3f} mV")
print(f"Stripe fundamental gain, numerical: {stripe_gain:.4f}; 4/pi: {4/np.pi:.4f}")
print(f"Stripe distortion at 0.3 nm, 3 nm: {dist_near*100:.1f}, {dist_far*100:.2f} %")
print(f"Third-harmonic rate, numerical: {third_rate:.3f} 1/nm; 3q: {3*q:.3f} 1/nm")
print(f"Finite-d change, oxide: {(finite_layer(1.0)/(A*np.exp(-q))-1)*100:.1f} %")
print(f"Finite-d change, Si: {(finite_layer(-1.0)/(-B*np.exp(-q))-1)*100:.1f} %")
for height in (2.0, 3.0):
    change = gated(height) / (A * np.exp(-q * height)) - 1
    print(f"Gate at {t_ox:.0f} nm, change at z = {height:.0f} nm: {change*100:.1f} %")
print(f"Doping: {doping*1e21:.0e} cm^-3; Debye length at 300 K: {debye:.1f} nm")
print(f"Bulk screening, change of Si decay rate: {(kappa_real/q-1)*100:.2f} %")
print(f"Si ripple B over thermal voltage (kT/e = {KT*1e3:.1f} mV): {B/KT:.2f}")
print(f"Inversion density: {n_inv*1e14:.0e} cm^-2; mass {mass_t} m_e; valleys {valleys}")
print(f"Degeneracy factor: {thermal:.3f}; s: {s_inv:.2f} 1/nm; 2kF: {two_kf:.2f} 1/nm")
print(f"With all inversion electrons exactly at the interface (limiting case), A and B: {A_inv*1e3:.1f}, {B_inv*1e3:.1f} mV")
print(f"Graded suboxide {suboxide} nm: amplitude ratio {graded_ratio:.3f}")
print(f"Graded suboxide: decay rate {rate_graded:.4f} 1/nm")
print(f"Si(100) sites: {sites:.2f} nm^-2; modulation per site: {sigma1/sites:.4f} e")
print(f"Site spacing: {spacing:.3f} nm; its decay length: {spacing/(2*np.pi):.3f} nm")
print(f"Ripple field in oxide at z = 0, thin layer: {q*A*10:.2f} MV/cm")
print(f"Peak field between the sheets, neglecting the outer ripple field: {(step0+D1)/d*10:.1f} MV/cm")
print(f"Lateral kinetic energy E_q in Si: {kinetic*1e3:.0f} meV")
print(f"Electron level shift, diagonalized: {ground*1e3:.2f} meV")
print(f"Electron level shift, second order: {second_order*1e3:.2f} meV")
print("success")
```

Printed output:

```
Permittivities Si, SiO2: 11.7, 3.9
Period L: 6.0 nm; sheet separation d: 0.2 nm
Sheet density mean, modulation: 2.0e+13, 1.0e+13 cm^-2
Modulation of sheet charge: 1.60 uC/cm2
Dipole modulation P1: 0.020 e/nm = 3.20e-12 C/m
e/eps0: 18.095 V nm
q: 1.0472 1/nm; decay length L/(2 pi): 0.955 nm
Distance for a factor 10: 2.20 nm
Mean step formula, numerical: 185.6, 185.6 mV
Jump modulation D1: 92.8 mV
Thin-layer amplitudes A (oxide), B (Si): 69.6, 23.2 mV
Numerical decay rate in oxide: 1.0463 1/nm
Signed ripple in mV: z (nm), thin layer, finite d, numerical
    0.5    41.228    42.974    42.972
    1.0    24.423    25.457    25.467
    2.0     8.570     8.934     8.945
    3.0     3.008     3.135     3.142
    5.0     0.370     0.386     0.388
   -0.5   -13.743   -12.399   -12.400
   -1.0    -8.141    -7.345    -7.349
   -2.0    -2.857    -2.577    -2.581
   -3.0    -1.003    -0.904    -0.907
Numerical ripple at z = 2 nm for L = 3 nm: 1.165 mV
Numerical ripple at z = 2 nm for L = 12 nm: 24.916 mV
Stripe fundamental gain, numerical: 1.2741; 4/pi: 1.2732
Stripe distortion at 0.3 nm, 3 nm: 26.0, 0.07 %
Third-harmonic rate, numerical: 3.118 1/nm; 3q: 3.142 1/nm
Finite-d change, oxide: 4.2 %
Finite-d change, Si: -9.8 %
Gate at 4 nm, change at z = 2 nm: -1.5 %
Gate at 4 nm, change at z = 3 nm: -12.3 %
Doping: 1e+17 cm^-3; Debye length at 300 K: 12.9 nm
Bulk screening, change of Si decay rate: 0.27 %
Si ripple B over thermal voltage (kT/e = 25.9 mV): 0.90
Inversion density: 1e+13 cm^-2; mass 0.19 m_e; valleys 2
Degeneracy factor: 0.913; s: 1.68 1/nm; 2kF: 1.12 1/nm
With all inversion electrons exactly at the interface (limiting case), A and B: 83.9, 8.9 mV
Graded suboxide 0.5 nm: amplitude ratio 0.427
Graded suboxide: decay rate 1.0463 1/nm
Si(100) sites: 6.78 nm^-2; modulation per site: 0.0147 e
Site spacing: 0.384 nm; its decay length: 0.061 nm
Ripple field in oxide at z = 0, thin layer: 0.73 MV/cm
Peak field between the sheets, neglecting the outer ripple field: 13.9 MV/cm
Lateral kinetic energy E_q in Si: 220 meV
Electron level shift, diagonalized: -1.22 meV
Electron level shift, second order: -1.22 meV
success
```
